**Self-chirp fringes of an apodised, positive-only Bragg grating**

The program studies $n(z)=n_0+D\,s(z)[1+v\cos(2\pi z/\Lambda)]$, where $D>0$ is the peak mean index change, $s$ a Gaussian envelope, $v$ the visibility and $\Lambda$ the period. For $2\Lambda n_0<\lambda<2\Lambda[n_0+D(1-v/2)]$ the local stop band opens in two wings, which act as the mirrors of a cavity. It asserts that one wing alone, with a matched inner end, reflects $1-e^{-2K}$ within 0.05 and without fringes, where $K$ is the decay integral across the wing's gap; the largest difference found is 0.0043. It asserts that the fringe tops follow the two-mirror formula within 0.05, and that the cavity phase at the dips approaches $(m+1/2)\pi$ for strong wings and $(m+3/4)\pi$ for weak ones. A layer-by-layer solution of the wave equation through 28,000 periods must place the dips within 1.5 pm of the coupled-mode values; the output shows shifts of at most 0.13 pm. With the mean index held constant and the coupling unchanged, the highest reflectance in the short-wave test window falls from 0.989 to $2.4\times10^{-5}$. The last lines size loss, birefringence, temperature drift, dispersion and the cladding-mode limit from rough inputs. The group index used, 1.463, is that of pure silica; a guided mode with effective index 1.447 has about 1.468 to 1.471, which narrows the fringe region by 8 to 9 pm instead of 5.9 pm.

## Numerical check

```python
"""Result under test: a Bragg grating whose positive index change is apodised,
    n(z) = n0 + D*s(z)*(1 + v*cos(2*pi*z/period)),   D > 0, s(0) = 1,
reflects with fringes, if D times its length is large enough, for
    2*period*n0 < lambda < 2*period*(n0 + D*(1 - v/2)),
because the local stop band then opens in two separate wings that form a cavity.
Symbols: s = Gaussian envelope, v = fringe visibility, k = 2*pi/lambda,
x = (lambda/(2*period) - n0)/D = scaled wavelength offset,
sigma = k*D*(s - x) = local detuning, kappa = k*v*D*s/2 = coupling,
K = integral of sqrt(kappa^2 - sigma^2) over one wing gap,
Phi = integral of sqrt(sigma^2 - kappa^2) between the two wing gaps,
wing reflectance = 1 - exp(-2K).  Lengths in mm, wavelengths in nm.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

n0, D, period_nm, fwhm_mm, periods = 1.447, 1.0e-3, 535.0, 5.0, 28000
period = period_nm * 1e-6
half_length = 0.5 * periods * period
half_ratio = half_length / fwhm_mm
lam0 = 2 * period_nm * n0


def wavelength(x):
    return 2 * period_nm * (n0 + D * x)


def offset(lam):
    return (lam / (2 * period_nm) - n0) / D


def envelope(z, fwhm):
    return np.exp(-4 * np.log(2) * (z / fwhm) ** 2)


def transfer(lam, fwhm=fwhm_mm, v=1.0, z_end=None, flat_mean=False,
             slices=1500, history=False):
    """Coupled-mode matrix [[a, b], [b*, a*]] from the left end to z_end."""
    lam = np.atleast_1d(np.asarray(lam, float))
    z_start = -half_ratio * fwhm
    z_end = -z_start if z_end is None else z_end
    h = (z_end - z_start) / slices
    k = 2 * np.pi / (lam * 1e-6)
    delta = k * n0 - np.pi / period
    a = np.ones(lam.size, complex)
    b = np.zeros(lam.size, complex)
    energy = []
    for j in range(slices):
        s = envelope(z_start + (j + 0.5) * h, fwhm)
        kappa = 0.5 * v * k * D * s
        sigma = delta + k * D * (1.0 if flat_mean else s)
        qh = np.sqrt(sigma**2 - kappa**2 + 0j) * h
        sn = h * np.sinc(qh / np.pi).real
        p = np.cos(qh).real + 1j * sigma * sn
        u = 1j * kappa * sn
        a, b = p * a + u * b.conj(), p * b + u * a.conj()
        if history:
            energy.append(abs(a[0])**2 + abs(b[0])**2)
    if history:
        return z_start + h * np.arange(1, slices + 1), np.array(energy)
    return a, b


def reflectance(lam, **kw):
    a, b = transfer(lam, **kw)
    return abs(b)**2 / abs(a)**2


def find_dips(x_low, x_high, points, **kw):
    """Zeros of reflection: b is imaginary for a symmetric grating."""
    lam = wavelength(np.linspace(x_low, x_high, points))
    f = transfer(lam, **kw)[1].imag
    i = np.where(f[:-1] * f[1:] < 0)[0]
    low, high, f_low = lam[i], lam[i + 1], f[i]
    for _ in range(16):
        mid = 0.5 * (low + high)
        same = transfer(mid, **kw)[1].imag * f_low > 0
        low, high = np.where(same, mid, low), np.where(same, high, mid)
    return (0.5 * (low + high))[::-1]


def cavity(lam, fwhm=fwhm_mm, v=1.0):
    """Phi, K and the inner turning point from quadrature."""
    x = offset(lam)
    kD = 2 * np.pi / (lam * 1e-6) * D
    place = lambda s: fwhm * np.sqrt(np.log(1 / s) / (4 * np.log(2)))
    inner, outer = place(x / (1 - v / 2)), place(x / (1 + v / 2))

    def q2(z):
        s = envelope(z, fwhm)
        return (s - x)**2 - (v * s / 2)**2
    phi = 2 * kD * quad(lambda z: np.sqrt(max(q2(z), 0)), 0, inner)[0]
    K = kD * quad(lambda z: np.sqrt(max(-q2(z), 0)), inner, outer)[0]
    return phi, K, inner


# ---- wave equation solved layer by layer through every period
layers = 16
left_edges = -half_length + period * np.arange(periods)
fringe = np.cos(2 * np.pi * (np.arange(layers) + 0.5) / layers)
fringe /= np.sinc(1 / layers)  # steps keep the cosine's first harmonic
layer_index = [n0 + D * envelope(left_edges + (j + 0.5) * period / layers,
                                 fwhm_mm) * (1 + fringe[j])
               for j in range(layers)]


def multiply(m, w):
    return np.array([m[0]*w[0] + m[1]*w[2], m[0]*w[1] + m[1]*w[3],
                     m[2]*w[0] + m[3]*w[2], m[2]*w[1] + m[3]*w[3]])


def wave_matrix(lam):
    k = 2 * np.pi / (lam * 1e-6)
    total = None
    for n in layer_index:
        c, s = np.cos(k*n*period/layers), np.sin(k*n*period/layers)
        m = np.array([c, s * n0 / n, -s * n / n0, c])
        total = m if total is None else multiply(m, total)
    while total.shape[1] > 1:
        if total.shape[1] % 2:
            total = np.hstack([total, np.array([[1.0], [0], [0], [1]])])
        total = multiply(total[:, 1::2], total[:, 0::2])
    return total[:, 0]


def wave_reflectance(lam):
    m = wave_matrix(lam)
    P, Q = m[2] - 1j * m[0], m[1] + 1j * m[3]
    return abs((P + Q) / (Q - P))**2


# ---- local band edges and example inputs
lam_short, lam_long = wavelength(0.5), wavelength(1.5)
sigma_peak = 2 * np.pi * D / (wavelength(1.0) * 1e-6)
print(f"background index {n0}, peak mean index change {D:.1e}, visibility 1")
print(f"period {period_nm} nm, envelope FWHM {fwhm_mm} mm, "
      f"length {2*half_length:.2f} mm")
print(f"Bragg wavelength of unexposed guide: {lam0:.3f} nm")
print(f"central stop band: {lam_short:.3f} to {lam_long:.3f} nm")
print(f"width of short-wave fringe region: {lam_short-lam0:.3f} nm")
print(f"peak k*D {sigma_peak:.3f} /mm, peak kappa {sigma_peak/2:.3f} /mm")
print(f"transmission at {wavelength(1.0):.3f} nm (band centre): "
      f"{1/abs(transfer(wavelength(1.0))[0][0])**2:.2e}")

# ---- one wing alone, ended in the forward Bloch wave of the centre
x_wing = np.linspace(0.10, 0.40, 31)
lam_wing = wavelength(x_wing)
a, b = transfer(lam_wing, z_end=0.0)
kD = 2 * np.pi * D / (lam_wing * 1e-6)
sigma_c, kappa_c = kD * (1 - x_wing), kD / 2
bloch = (np.sqrt(sigma_c**2 - kappa_c**2) - sigma_c) / kappa_c
wing_num = abs((bloch * a - b.conj()) / (a.conj() - bloch * b))**2
wing_formula = np.array([1 - np.exp(-2 * cavity(l)[1]) for l in lam_wing])
wing_error = np.max(abs(wing_num - wing_formula))
assert wing_error < 0.05          # semiclassical formula, finite slope
assert np.all(np.diff(wing_num) > 0)   # a wing with a matched end shows no fringes
print("one wing alone: offset from Bragg wavelength, reflectance, formula")
for i in (0, 10, 20, 30):
    print(f"  {lam_wing[i]-lam0:.3f} nm  {wing_num[i]:.3f}  "
          f"{wing_formula[i]:.3f}")
print(f"  largest difference over the range: {wing_error:.4f}")

# ---- both wings: dips and fringe tops
dips = find_dips(0.05, 0.4999, 2001)
assert len(dips) >= 4
print("dips: m, offset nm, Phi/pi, K, wing reflectance, wave-equation shift pm")
shifts = []
for m, lam in enumerate(dips):
    phi, K, _ = cavity(lam)
    assert m + 0.45 < phi / np.pi < m + 0.80
    root = brentq(lambda l: wave_matrix(l)[1] + wave_matrix(l)[2]
                  if False else float(np.sum(wave_matrix(l)[1:3])),
                  lam - 0.004, lam + 0.004, xtol=1e-5)
    shifts.append(1e3 * (root - lam))
    print(f"  {m}  {lam-lam0:.4f}  {phi/np.pi:.3f}  {K:.3f}  "
          f"{1-np.exp(-2*K):.3f}  {shifts[-1]:+.2f}")
assert max(abs(np.array(shifts))) < 1.5

print("fringe tops: offset nm, reflectance, two-mirror formula, wave equation")
for right, left in zip(dips[:-1], dips[1:]):
    lam = np.linspace(left, right, 401)
    R = reflectance(lam)
    i = int(np.argmax(R))
    Rw = 1 - np.exp(-2 * cavity(lam[i])[1])
    top, full = 4 * Rw / (1 + Rw)**2, wave_reflectance(lam[i])
    assert abs(R[i] - top) < 0.05 and abs(R[i] - full) < 0.01
    print(f"  {lam[i]-lam0:.4f}  {R[i]:.4f}  {top:.4f}  {full:.4f}")

# ---- phase rule in its two limits
weak = find_dips(0.15, 0.94, 801, v=0.1)
weak_phase = np.array([cavity(l, v=0.1)[0] / np.pi for l in weak])
strong = find_dips(0.30, 0.4995, 801, fwhm=20.0)
strong_phase = np.array([cavity(l, fwhm=20.0)[0] / np.pi for l in strong])
assert len(weak) >= 3 and len(strong) >= 5
assert np.max(abs(weak_phase - np.arange(len(weak)) - 0.75)) < 0.05
assert np.max(abs(strong_phase - np.arange(len(strong)) - 0.50)) < 0.04
print(f"weak wings (visibility 0.1), {len(weak)} dips: mean Phi/pi - m = "
      f"{np.mean(weak_phase-np.arange(len(weak))):.3f}")
print(f"strong wings (FWHM 20 mm), {len(strong)} dips: mean Phi/pi - m = "
      f"{np.mean(strong_phase-np.arange(len(strong))):.3f}")

# ---- controls: constant mean index, and the long-wave side
lam_s = wavelength(np.linspace(0.05, 0.30, 501))
lam_l = wavelength(np.linspace(1.70, 1.95, 501))
R_short = reflectance(lam_s).max()
R_flat = reflectance(lam_s, flat_mean=True).max()
R_long = reflectance(lam_l).max()
assert R_short > 0.5 and R_flat < 0.01 and R_long < 0.01
print(f"control window, short side: {lam_s[0]:.3f} to {lam_s[-1]:.3f} nm")
print(f"control window, long side: {lam_l[0]:.3f} to {lam_l[-1]:.3f} nm")
print(f"highest reflectance, short side: {R_short:.3f}")
print(f"same window, mean index held constant: {R_flat:.1e}")
print(f"mirror-image window on long side: {R_long:.1e}")

# ---- narrowest dip: width and stored field
lam_n = dips[0]
fine = lam_n + np.linspace(-0.01, 0.01, 4001)
R_fine = reflectance(fine)
assert R_fine[0] > 0.5 and R_fine[-1] > 0.5
width_pm = 1e3 * np.sum(R_fine < 0.5) * (fine[1] - fine[0])
z, energy = transfer(lam_n, history=True)
inner = cavity(lam_n)[2]
z_max = z[np.argmax(energy)]
assert energy.max() > 10 and abs(z_max) < inner
print(f"dip m=0: full width at half reflectance {width_pm:.2f} pm")
print(f"dip m=0: peak |R|^2+|S|^2 = {energy.max():.1f} x input, "
      f"at z = {z_max:.2f} mm")
print(f"dip m=0: inner turning points at +-{inner:.2f} mm")

# ---- neglected effects, from rough inputs (group index of pure silica)
loss_db_m, biref, dn_dT, expansion = 1.0, 5e-6, 1.0e-5, 5e-7
group_index, cladding_index = 1.463, 1.444
absorbed = loss_db_m * np.log(10) / 10 * 1e-3 * np.sum(energy) * (z[1] - z[0])
split_pm = 2 * period_nm * biref * 1e3
drift_pm = 2 * period_nm * (dn_dT + n0 * expansion) * 1e3
disp_pm = (lam_short - lam0) * (1 - n0 / group_index) * 1e3
lam_clad = period_nm * (n0 + cladding_index)
assert lam_clad < lam0
print(f"loss {loss_db_m} dB/m: absorbed at dip m=0, first order "
      f"{100*absorbed:.2f} %")
print(f"birefringence {biref:.0e}: polarisation splitting {split_pm:.2f} pm")
print(f"dn/dT {dn_dT:.0e} /K, expansion {expansion:.0e} /K: "
      f"drift {drift_pm:.1f} pm/K")
print(f"group index {group_index}: fringe region narrows by {disp_pm:.1f} pm")
print(f"cladding index {cladding_index}: cladding-mode limit of unexposed guide near "
      f"{lam_clad:.2f} nm")
print("done: every assertion held")
```

Output:

```
background index 1.447, peak mean index change 1.0e-03, visibility 1
period 535.0 nm, envelope FWHM 5.0 mm, length 14.98 mm
Bragg wavelength of unexposed guide: 1548.290 nm
central stop band: 1548.825 to 1549.895 nm
width of short-wave fringe region: 0.535 nm
peak k*D 4.055 /mm, peak kappa 2.028 /mm
transmission at 1549.360 nm (band centre): 4.70e-06
one wing alone: offset from Bragg wavelength, reflectance, formula
  0.107 nm  0.332  0.336
  0.214 nm  0.632  0.634
  0.321 nm  0.836  0.836
  0.428 nm  0.945  0.947
  largest difference over the range: 0.0043
dips: m, offset nm, Phi/pi, K, wing reflectance, wave-equation shift pm
  0  0.4676  0.560  1.752  0.970  +0.13
  1  0.3537  1.592  1.054  0.879  +0.10
  2  0.2509  2.631  0.628  0.715  +0.09
  3  0.1583  3.679  0.336  0.489  +0.07
  4  0.0745  4.757  0.131  0.231  +0.06
fringe tops: offset nm, reflectance, two-mirror formula, wave equation
  0.4255  0.9990  0.9992  0.9990
  0.3111  0.9893  0.9904  0.9893
  0.2104  0.9432  0.9469  0.9432
  0.1218  0.7864  0.8000  0.7866
weak wings (visibility 0.1), 5 dips: mean Phi/pi - m = 0.754
strong wings (FWHM 20 mm), 8 dips: mean Phi/pi - m = 0.518
control window, short side: 1548.344 to 1548.611 nm
control window, long side: 1550.109 to 1550.376 nm
highest reflectance, short side: 0.989
same window, mean index held constant: 2.4e-05
mirror-image window on long side: 1.2e-03
dip m=0: full width at half reflectance 1.20 pm
dip m=0: peak |R|^2+|S|^2 = 241.5 x input, at z = -0.00 mm
dip m=0: inner turning points at +-1.10 mm
loss 1.0 dB/m: absorbed at dip m=0, first order 10.36 %
birefringence 5e-06: polarisation splitting 5.35 pm
dn/dT 1e-05 /K, expansion 5e-07 /K: drift 11.5 pm/K
group index 1.463: fringe region narrows by 5.9 pm
cladding index 1.444: cladding-mode limit of unexposed guide near 1546.68 nm
done: every assertion held
```
